# Dipole strengths of a light-hole level in a tensile-strained dot

A semiconductor dot is stretched equally along two in-plane axes, $x$ and $y$; the growth axis is $z$. Its hole ground level is taken to be the Kramers pair $|J=\tfrac32,J_z=\pm\tfrac12\rangle$, the light-hole pair, with no other valence character. The electron is in an s-like conduction state. The problem asks how strongly the pair couples to light of each polarization, and then how far a real level departs from this ideal.

"Strength along an axis" means the squared component of the transition dipole along that axis. It refers to the polarization of the light, not to its direction of travel.

**(a) Reduce the transition element to orbital amplitudes.**

*Solution.* Write the electron as $F_e(\mathbf r)\,u_S\,|s\rangle$, with spin $s=\uparrow,\downarrow$, and the hole level as $F_h(\mathbf r)\sum_{i,s'}c_{is'}\,u_i|s'\rangle$, with $i=X,Y,Z$. The envelopes $F$ vary slowly over a unit cell, and in the ideal level one $F_h$ multiplies all components. When $\mathbf p$ acts on $F_h$, the remaining cell integral is $\langle u_S|u_i\rangle=0$. When it acts on $u_i$, the cell integral is $\langle u_S|p_a|u_i\rangle$.

A half-turn about axis $i$ leaves $u_S$ and $u_i$ unchanged but reverses $p_a$ when $a\ne i$. The integral therefore vanishes unless $a=i$, and cubic symmetry makes the three surviving elements equal:

$$\langle u_S|p_a|u_i\rangle=p\,\delta_{ai}.$$

The operator does not act on spin, so

$$\langle S,s|p_a|h\rangle=p\,O\,c_{as},\qquad O=\int F_e^*F_h\,d^3r .$$

In units of $|p|^2|O|^2$, the strength summed over electron spins and over both hole states is

$$S_a=\sum_{h=\pm}\sum_s|c^{(h)}_{as}|^2 .$$

The factor $|O|^2$ is common to all polarizations and drops out of ratios. Emission uses the complex-conjugate element, which has the same modulus.

**(b) Construct the two light-hole states.**

*Solution.* Use orbital states with $L=1$:

$$Y_{1,\pm1}=\mp\frac{X\pm iY}{\sqrt2},\qquad Y_{10}=Z .$$

The stretched state is $|\tfrac32,\tfrac32\rangle=Y_{11}\uparrow$. Apply $J_-=L_-+S_-$. On the left, $J_-|\tfrac32,\tfrac32\rangle=\sqrt3\,|\tfrac32,\tfrac12\rangle$. On the right, $L_-Y_{11}=\sqrt2\,Y_{10}$ and $S_-\uparrow=\downarrow$. Hence

$$|+\rangle\equiv|\tfrac32,\tfrac12\rangle=\sqrt{\tfrac23}\,Z\uparrow-\frac{1}{\sqrt6}(X+iY)\downarrow .$$

Apply $J_-$ again, with $J_-|\tfrac32,\tfrac12\rangle=2|\tfrac32,-\tfrac12\rangle$ and $L_-Y_{10}=\sqrt2\,Y_{1,-1}$. The $Z\downarrow$ terms add to $2\sqrt{2/3}$ and the $Y_{1,-1}\uparrow$ term is $2/\sqrt3$, so

$$|-\rangle\equiv|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac23}\,Z\downarrow+\frac{1}{\sqrt6}(X-iY)\uparrow .$$

Each state has weight $\tfrac23$ in $Z$ and $\tfrac16$ in each of $X$ and $Y$.

**(c) Find the strengths along the three axes and along a general direction.**

*Solution.* The two hole states contribute equally:

$$S_z=2\cdot\tfrac23=\tfrac43,\qquad S_x=S_y=2\cdot\tfrac16=\tfrac13,\qquad \frac{S_z}{S_x}=\frac{S_z}{S_y}=4 .$$

For a real unit polarization $\mathbf e$ at angle $\theta$ to $z$, the state $|+\rangle$ has amplitude $\sqrt{2/3}\,e_z$ for spin up and $-(e_x+ie_y)/\sqrt6$ for spin down. The final spins are different, so the squares add without interference. The state $|-\rangle$ gives the same sum, and

$$S(\theta)=2\left[\tfrac23\cos^2\theta+\tfrac16\sin^2\theta\right]=\tfrac13\,(1+3\cos^2\theta).$$

The result does not depend on the basis chosen within the doublet. The sum over $h$ contains the projector $|+\rangle\langle+|+|-\rangle\langle-|$, which a unitary mixing of the two states leaves unchanged.

For comparison, the heavy-hole pair $Y_{11}\uparrow,\ Y_{1,-1}\downarrow$ has strengths $(1,1,0)$. The six valence states together give 2 per axis, one for each spin, so the split-off pair $J=\tfrac12$ has $(\tfrac23,\tfrac23,\tfrac23)$.

**(d) Which electron–hole pair states carry this strength, and where does their light go?**

*Solution.* Label a pair by electron spin and hole state. In units of $pO$ the four dipole vectors are

$$\mathbf d_{\uparrow+}=\mathbf d_{\downarrow-}=\sqrt{\tfrac23}\,\hat z,\qquad
\mathbf d_{\uparrow-}=\frac{\hat x-i\hat y}{\sqrt6},\qquad
\mathbf d_{\downarrow+}=-\frac{\hat x+i\hat y}{\sqrt6}.$$

Take sums and differences, divided by $\sqrt2$:

- $(\uparrow+)$ plus $(\downarrow-)$ has dipole $\sqrt{4/3}\,\hat z$, strength $\tfrac43$.
- $(\uparrow+)$ minus $(\downarrow-)$ has zero dipole and is dark.
- $(\uparrow-)$ minus $(\downarrow+)$ has dipole $\hat x/\sqrt3$, strength $\tfrac13$.
- $(\uparrow-)$ plus $(\downarrow+)$ has dipole $-i\hat y/\sqrt3$, strength $\tfrac13$.

The factor 4 therefore also compares one $z$-polarized pair state with one in-plane pair state.

Light is transverse to its direction of travel. With all four states equally occupied, light leaving along $z$ has weight $S_x+S_y=\tfrac23$ and contains nothing from the $z$ dipole. Light leaving along $x$ has weight $S_y+S_z=\tfrac53$, and within it the two polarizations stand in the ratio 4:1. The strong dipole must be observed from the side, or with optics that collect steeply inclined rays.

**(e) When does tension put the light hole in the ground level?**

*Solution.* Use valence-electron energies, so that the hole ground level is the highest one. Let the in-plane strain be $e>0$, with no shear. The surface normal to $z$ is free of stress:

$$C_{11}e_{zz}+2C_{12}e=0\quad\Rightarrow\quad e_{zz}=-\frac{2C_{12}}{C_{11}}\,e .$$

Apart from a shift common to all orbitals, strain moves orbital $i$ by $3b\,[e_{ii}-\tfrac13(2e+e_{zz})]$, where $b<0$ is the shear deformation potential. Therefore

$$\delta E_X=\delta E_Y=b(e-e_{zz})=-Q_s,\qquad \delta E_Z=-2b(e-e_{zz})=2Q_s,\qquad Q_s=-b(e-e_{zz}).$$

The light hole, two-thirds $Z$, moves by $\tfrac23(2Q_s)-\tfrac13Q_s=Q_s$. The heavy hole, which has no $Z$ part, moves by $-Q_s$. Tension makes $Q_s>0$ and lifts the light hole by $2Q_s$ relative to the heavy hole.

Confinement acts the other way in a flat dot. In a hard-walled box the lowest envelope has $k_a=\pi/L_a$. With Luttinger parameters $\gamma_1,\gamma_2$, orbital $i$ has diagonal kinetic energy

$$-\frac{\hbar^2}{2m}\Big[(\gamma_1+4\gamma_2)k_i^2+(\gamma_1-2\gamma_2)\sum_{j\ne i}k_j^2\Big].$$

The light-hole minus heavy-hole energy is $\tfrac23$ of the difference between $Z$ and the mean of $X$ and $Y$. The $\gamma_1$ terms cancel, leaving

$$2Q_c=\frac23\cdot\frac{\hbar^2}{2m}\,6\gamma_2\Big[\frac{k_x^2+k_y^2}{2}-k_z^2\Big],\qquad
Q_c=\frac{\hbar^2}{2m}\gamma_2\,(k_x^2+k_y^2-2k_z^2).$$

In this diagonal estimate a light-hole ground level requires $Q=Q_s+Q_c>0$.

*Numbers.* Take rough GaAs-like values: $b=-2.0$ eV, $C_{11}=119$ GPa, $C_{12}=54$ GPa, $\gamma_1,\gamma_2,\gamma_3=7.0,\,2.1,\,2.9$. The box is $40\times40\times12$ nm with $e=0.60\%$. Then $e_{zz}=-0.545\%$ and

$$Q_s=2.0\ \text{eV}\times0.01145=22.9\ \text{meV}.$$

With $\hbar^2/2m=38.1$ meV nm²,

$$Q_c=38.1\times2.1\times2\left[(\pi/40)^2-(\pi/12)^2\right]\text{meV}=-9.98\ \text{meV}.$$

So $Q=12.9$ meV and the splitting is $2Q=25.8$ meV. Since $Q_s$ is proportional to $e$, the diagonal estimate puts the threshold at $0.60\%\times9.98/22.89=0.26\%$ for this box. The six-band model described in (h) shows a two-step change. Among the levels of the envelope parity kept there, the hole level of lowest energy is 95% heavy hole at 0.1% strain and already about 64% light hole at 0.2%. At 0.2%, 0.26% and 0.4%, however, this level is almost dark: it has no strength along $z$ and less than 0.02 along $x$ or $y$. The bright, $z$-polarized light-hole level becomes the lowest of that parity only between 0.4% and 0.6%, above the diagonal estimate; at 0.6% it is 92% light hole.

**(f) Does the strain that selects the light hole keep it pure?**

*Solution.* It does not, because strain distinguishes $Z$ from $X,Y$, while the light hole is a fixed mixture of them set by spin–orbit coupling. Keep the lowest envelope and a square base. The spin–orbit energy is $\tfrac{\Delta}{3}\mathbf L\cdot\boldsymbol\sigma$, with

$$\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+,\qquad \sigma_\pm=\tfrac12(\sigma_x\pm i\sigma_y).$$

Acting on $Z\uparrow$ it gives $\sqrt2\,Y_{11}\downarrow$. Acting on $Y_{11}\downarrow$ it gives $-Y_{11}\downarrow+\sqrt2\,Z\uparrow$. In the basis $(Z\uparrow,\,Y_{11}\downarrow)$, adding the shifts $2Q$ and $-Q$,

$$H=\begin{pmatrix}2Q&\sqrt2\Delta/3\\ \sqrt2\Delta/3&-Q-\Delta/3\end{pmatrix}.$$

The upper eigenvalue is

$$E=\frac{Q-\Delta/3}{2}+\sqrt{\left(\frac{3Q+\Delta/3}{2}\right)^2+\frac{2\Delta^2}{9}} .$$

Let its normalized eigenvector be $(\alpha,\beta)$. The second row gives $\alpha/\beta=3(E+Q+\Delta/3)/(\sqrt2\Delta)$. The pair has $S_z=2\alpha^2$ and, because $Y_{11}$ is half $X$ and half $Y$, $S_x=2\cdot\tfrac12\beta^2=\beta^2$. Thus

$$\frac{S_z}{S_x}=\frac{2\alpha^2}{\beta^2}=\frac{9\,(E+Q+\Delta/3)^2}{\Delta^2}.$$

*Small $Q$.* At $Q=0$, $E=\Delta/3$ and the ratio is $9(2/3)^2=4$. The first-order slope of $E$ is the light-hole expectation value, $\tfrac23\cdot2-\tfrac13=1$, so $E+Q+\Delta/3\approx\tfrac23\Delta+2Q$ and

$$\frac{S_z}{S_x}\approx4\left(1+\frac{3Q}{\Delta}\right)^2\approx4\left(1+\frac{6Q}{\Delta}\right).$$

*Large $Q$.* Here $E\to2Q$ and the ratio grows as $81Q^2/\Delta^2$: the level becomes pure $Z$.

Between these limits the ratio rises steadily, since $dE/dQ+1=2\alpha^2-\beta^2+1=3\alpha^2>0$. In this two-state model a light-hole ground level, which needs $Q>0$, therefore has a ratio above 4. The value 4 is the limit $Q\ll\Delta$.

*Numbers.* With $\Delta=340$ meV and $Q=12.9$ meV, $E=127.2$ meV and

$$\frac{S_z}{S_x}=9\left(\frac{127.2+12.9+113.3}{340}\right)^2=5.0 .$$

The first-order form gives 4.9. An admixture governed by $Q/\Delta=0.04$ raises the ratio by 25%, because it strengthens the $z$ amplitude and weakens the in-plane one together.

**(g) Convert the ideal strengths into radiative lifetimes.**

*Solution.* For energy eigenstates separated by $\hbar\omega$, the commutator $[H,\mathbf r]=-i\hbar\mathbf p/m$ gives $|\mathbf p|=m\omega|\mathbf r|$. With the Kane energy $E_P=2p^2/m$, the dipole length for unit strength is

$$r=\frac{p}{m\omega}=\frac{\sqrt{(\hbar^2/2m)E_P}}{\hbar\omega}.$$

The golden-rule rate in a uniform medium of refractive index $n$ combines three factors: the squared vacuum field per mode $\hbar\omega/(2n^2\varepsilon_0V)$, the mode density per energy and solid angle $Vn^3\omega^2/[(2\pi)^3\hbar c^3]$, and the angular integral $\int\sin^2\vartheta\,d\Omega=8\pi/3$. Multiplying by $2\pi/\hbar$ and $e^2r^2S$,

$$\Gamma=\frac{n\omega^3e^2r^2S}{3\pi\varepsilon_0\hbar c^3}=\frac{4n}{3}\,\alpha_{\rm f}\,\omega\left(\frac{\omega r}{c}\right)^2S,$$

where $\alpha_{\rm f}\approx1/137$ is the fine-structure constant.

Take $E_P=26$ eV, $\hbar\omega=1.50$ eV, $n=3.5$ and unit overlap. Then $r=0.664$ nm, $\omega=2.28\times10^{15}$ s$^{-1}$ and $\omega r/c=5.04\times10^{-3}$. For $S=\tfrac43$ the rate is $2.6\times10^9$ s$^{-1}$, a lifetime of 0.38 ns. An in-plane pair state, with $S=\tfrac13$, lives four times as long, 1.5 ns. Electron–hole correlation and photonic structures are left out.

**(h) How far do the other neglected effects move the ratio in this dot?**

*Solution.* Diagonalize the six-band valence Hamiltonian in the same box, including the off-diagonal kinetic terms proportional to $\gamma_3k_ik_j$, with seven sine functions per axis. The electron stays in its lowest envelope. Only hole envelopes with the same parity under inversion through the box centre as the lowest one are kept, because levels of the other parity have no overlap with this electron. Below, "ground" means the hole level of lowest energy among those kept. A dark level of the other parity lies only a few hundredths of a meV away, too close for this model to settle which is lower. The order is delicate in general: with a height of 10 nm, or with $\gamma_3=3.2$, even the lowest level of the kept parity has almost no strength. In thermal equilibrium such nearby dark levels hold more than half of the hole population in this box even at 4 K, which slows the emission.

*Band and envelope mixing.* The ground pair has strengths 0.177, 0.177 and 0.898, a ratio of 5.08. Going from five to seven sines moved this ratio by 0.002. Using eleven sines along $z$ leaves the ratio at 5.08 but lowers each strength by about 2%, and at convergence each is about 3% below its seven-sine value. The absolute strengths quoted here, and the percentages derived from them below, are seven-sine values. The level is about 92% light hole, between 7% and 8% heavy hole, and 0.5% split-off.

The heavy-hole part scarcely affects the ratio, for a reason of symmetry. Under a quarter turn about $z$, states whose $J_z$ differ by 1 or 2 acquire different phases. In a square box the lowest envelope is unchanged by that turn, so it cannot carry heavy-hole character in a level of light-hole symmetry. The admixture resides in other envelopes, which have no overlap with the electron.

The absolute strengths fall much more than the ratio changes. Their sum is 1.25 instead of 2, so 63% of the level is in the lowest envelope. Heavy-hole and split-off parts account for 8%; at least 29% must be light-hole character in higher envelopes. At fixed photon energy the $z$ and in-plane rates drop to 67% and 53% of their ideal values.

*Unequal in-plane strain.* Let $e_{xx}-e_{yy}=0.05\%$ at fixed mean strain. This shifts $X$ by $w=\tfrac32b(e_{xx}-e_{yy})=-1.5$ meV and $Y$ by $-w$. It couples $|+\rangle$ to the heavy hole $(X-iY)\downarrow/\sqrt2$ with element $-w/\sqrt3$, giving an admixture

$$\eta=\frac{-w/\sqrt3}{2Q}=\frac{0.87}{25.8}=0.034 .$$

The $X$ amplitude becomes $-1/\sqrt6+\eta/\sqrt2$, so $S_x$ is multiplied by $(1-\sqrt3\eta)^2$ and $S_y$ by $(1+\sqrt3\eta)^2$. Starting from 5.08, this predicts $S_z/S_x\approx5.7$ and $S_z/S_y\approx4.5$. The six-band values are 5.7 and 4.6 with seven sines (5.71 and 4.55 in a larger basis in which the ground level has converged). Restoring equal strain but making the base $44\times36$ nm gives 4.9 and 5.2 with seven sines (5.0 and 5.2 at convergence), a smaller effect.

*Temperature.* Heavy-hole levels emit light polarized in the plane when thermally filled. If one heavy-hole pair lay a distance $\delta$ from a pure light-hole ground pair, with $f=e^{-\delta/k_BT}$,

$$\frac{S_z}{S_x}\to\frac{4/3}{1/3+f}=\frac{4}{1+3f}.$$

In the box, the division of the heavy-hole strength among close-lying levels depends on the basis: the largest share in one Kramers pair is 45% with seven sines and moves between about 50% and 95% in larger bases without settling. In all of these bases half of the strength has been passed about 28 meV (27.9 to 28.6 meV) from the ground level. Using that distance for $\delta$, the estimate gives 3.8 at 77 K and 2.0 at 300 K. The six-band sum over levels, which starts from 5.08 instead of 4, gives 5.07 at 4 K, 4.75 at 77 K and 2.26 at 300 K. The electron is held in its lowest level throughout. With an electron mass of $0.067m$ in the same box, about a third of the electrons are already in higher levels at 77 K and about four fifths at 300 K. Letting the electron reach thermal equilibrium too changes the ratio to about 4.8 at 77 K and 2.6 at 300 K.

*Exchange splitting.* Unequal occupation changes intensities even when strengths do not change. If the $z$ pair state lies 0.3 meV above the in-plane ones, an assumed value, and the pair states reach thermal equilibrium at 4 K, the ideal intensity ratio is $4e^{-0.3/0.345}=1.7$. A measured intensity ratio therefore gives the strength ratio after the occupations are known.

*Limits of the model.* The parameters are rough GaAs-like values. Finite barriers let the hole spread, so the dimensions of the hard-walled box are effective ones. In this box the bright light-hole level has a strength ratio of about 5 instead of 4, and a strain imbalance of 0.05% then changes each in-plane ratio by 10–12%. Whether that bright level is also the lowest hole level depends on small changes in size and parameters. Finite barriers, Coulomb correlation, p-like admixture in the conduction state and piezoelectric fields are not sized here. The numerical output lists the values used.

## Numbers as computed

```
IDEAL STRENGTHS (unit p^2 x overlap): x, y, z
light hole: 0.3333, 0.3333, 1.3333
heavy hole: 1.0000, 1.0000, 0.0000
split-off: 0.6667, 0.6667, 0.6667
light-hole ratio Sz/Sx: 4.0000
four pair states: 0.0000, 0.3333, 0.3333, 1.3333
light leaving along z: 0.6667; along x: 1.6667
INPUTS (rough GaAs-like values, chosen dot)
Luttinger g1, g2, g3: 7.0, 2.1, 2.9
b: -2.0 eV; spin-orbit splitting: 340 meV
C11, C12: 119, 54 GPa
Kane energy: 26.0 eV; photon: 1.50 eV; index: 3.5
box: 40 x 40 x 12 nm
in-plane strain: 0.60 %; normal: -0.545 %
LEVEL ORDER
Q strain: 22.89 meV
Q confinement: -9.98 meV
Q total: 12.91 meV; LH-HH splitting 2Q: 25.82 meV
threshold strain: 0.262 %
HH weight of ground level at 0.1 % strain: 0.949
IDEAL RADIATIVE LIFETIMES
dipole length r: 0.664 nm
z pair state: 0.380 ns; in-plane pair state: 1.519 ns
NEGLECTED EFFECTS, SAME DOT
ratio, split-off mixing, closed formula: 5.000
ratio, first order in Q/spin-orbit: 4.911
ratio, six-band box, 7 sines per axis: 5.081
shift of ratio from 5 to 7 sines: +0.0020
shift of level from 5 to 7 sines: +0.0591 meV
six-band strengths x, y, z: 0.1768, 0.1768, 0.8982
weights LH, HH, SO: 0.9204, 0.0746, 0.0049
gap to median of heavy-hole (1,1,1) weight: 27.85 meV
largest share of that weight in one Kramers pair: 0.450
gap to brightest in-plane state, all bands: 358.24 meV
strain difference exx-eyy: 0.05 %
  Sz/Sx: 5.685; Sz/Sy: 4.565
base 44 x 36 nm, equal strain
  Sz/Sx: 4.942; Sz/Sy: 5.235
ratio with thermal holes at 4 K: 5.066
ratio with thermal holes at 77 K: 4.752
ratio with thermal holes at 300 K: 2.259
assumed exchange: z pair state higher by 0.3 meV
  ideal intensity ratio, thermalized at 4 K: 1.675
```
